# Padé continuation of the GW self-energy from imaginary-axis samples: a program that tests the result

```python
"""Pade continuation of the G0W0@HF self-energy of LiF (cc-pVDZ). Tests:
1 pole sum vs imaginary-frequency quadrature; 2 QP roots and Z; 3 exact error formula
of multipoint Pade vs Thiele; 4 harmonic measure vs random walk, three-lines bound;
5 Gauss 'twin' bound; then measured Pade errors. Energies in eV (1 eV = e J)."""
import numpy as np, mpmath as mp
from scipy import constants as C
from pyscf import gto, scf
scf.hf.MUTE_CHKFILE = True
mp.mp.dps = 50
a0 = C.physical_constants['Bohr radius'][0]
Eh = C.e/(4*np.pi*C.epsilon_0*a0)            # e^2/(4 pi eps0 a0) in eV
aJ = C.e*1e18
bond = 1.564e-10
mol = gto.M(atom=[('Li', (0, 0, 0)), ('F', (0, 0, bond/a0))], unit='Bohr', basis='cc-pvdz', verbose=0)
mf = scf.RHF(mol); mf.conv_tol = 1e-12; mf.kernel(); assert mf.converged
c = mf.mo_coeff; eps = mf.mo_energy*Eh; no = 6; nmo = len(eps)
eri = np.einsum('abcd,ap,bq,ci,dj->pqij', mol.intor('int2e'), c, c, c[:, :no], c[:, no:], optimize=True)*Eh
V = eri.reshape(nmo, nmo, -1); K = V[:no, no:].reshape(V.shape[2], -1)
D = (eps[None, no:] - eps[:no, None]).ravel(); sD = np.sqrt(D)
om2, T = np.linalg.eigh(np.diag(D**2) + 4*sD[:, None]*K*sD[None, :])
Om = np.sqrt(om2); wres = np.sqrt(2)*V @ (sD[:, None]*T/np.sqrt(Om))
mu = 0.5*(eps[no-1] + eps[no]); gap = eps[no] - eps[no-1]; Dl = gap/2 + Om[0]

def poles(p):
    """Pole positions relative to mu and residues; degenerate poles merged."""
    x = (eps[:, None] + np.where(np.arange(nmo) < no, -1, 1)[:, None]*Om - mu).ravel()
    R = (wres[p]**2).ravel(); o = np.argsort(x); x, R = x[o], R[o]
    g = np.concatenate([[0], np.cumsum(np.diff(x) > 1e-5)])
    Rg = np.bincount(g, R); xg = np.bincount(g, x)/np.bincount(g)
    return xg[Rg > 1e-10], Rg[Rg > 1e-10]
def sig(x, R, z): return (R/(np.atleast_1d(z)[:, None] - x)).sum(1)
def qp(x, R, e0):
    H = np.diag(np.concatenate([[e0], x])); H[0, 1:] = H[1:, 0] = np.sqrt(R)
    e, U = np.linalg.eigh(H); k = np.argmax(U[0]**2); return e[k], U[0, k]**2
def gauss(x, R, k):
    """k-point Gauss rule of the discrete measure (Lanczos)."""
    x0 = x.mean(); Q = [np.sqrt(R/R.sum())]
    for _ in range(k-1):
        v = (x - x0)*Q[-1]
        for _ in range(2):
            for q in Q: v = v - (q @ v)*q
        Q.append(v/np.linalg.norm(v))
    Q = np.array(Q); e, U = np.linalg.eigh(Q @ ((x - x0)[:, None]*Q.T))
    return e + x0, R.sum()*U[0]**2
def thiele(z, u):
    g = list(u)
    for p in range(len(z)):
        for i in range(p+1, len(z)): g[i] = (g[p] - g[i])/((z[i] - z[p])*g[i])
    def r(s):
        t = 1
        for p in range(len(z)-1, 0, -1): t = 1 + g[p]*(s - z[p-1])/t
        return g[0]/t
    return r
def pairs(v): return [y for a in v for y in (a, mp.conj(a))]
def msig(xm, Rm, z): return mp.fsum(r/(z - a) for a, r in zip(xm, Rm))

states = {'LUMO': 6, 'HOMO': 5, 'F2s': 2, 'Li1s': 1, 'F1s': 0}
P = {s: poles(p) for s, p in states.items()}
PM = {s: ([mp.mpf(a) for a in P[s][0]], [mp.mpf(a) for a in P[s][1]]) for s in P}
# 1: definition -(1/2pi) int G W, W from the inverted dielectric matrix
dt = 0.04; t = np.arange(0, 16, dt); wq = 5*np.sinh(t); jac = 5*np.cosh(t)*dt; jac[0] /= 2
idx = list(states.values()); nut = np.array([5.0, 40.0]); S1 = np.zeros((5, 2), complex)
for w, j in zip(wq, jac):
    c0 = -4*D/(D**2 + w*w); chi = np.linalg.solve(np.eye(len(D)) - c0[:, None]*K, np.diag(c0))
    W = np.einsum('pqi,pqi->pq', V[idx] @ chi, V[idx])
    a = mu + 1j*nut[None, :] - eps[:, None]
    S1 -= j/(2*np.pi)*W @ (1/(a + 1j*w) + 1/(a - 1j*w))
err1 = max(abs(S1[i] - sig(*P[s], 1j*nut)).max() for i, s in enumerate(states))
assert err1 < 1e-6 and all(abs(P[s][0]).min() >= Dl - 1e-5 for s in P)
print(f"bond {bond:.3e} m; e^2/(4 pi eps0 a0) = {Eh:.5f} eV; 1 eV = {aJ:.6f} aJ")
print(f"HF gap {gap:.3f} eV; mu {mu:.3f} eV; hbar*Omega_1 {Om[0]:.3f} eV; RPA modes {len(Om)}")
print(f"Delta = {Dl:.3f} eV = {Dl*aJ:.4f} aJ; pole sum vs quadrature {err1:.1e} eV")
# 2: quasiparticle roots
X, Z = {}, {}; eta = 1.0
omega_h = lambda z: 1 - 2/np.pi*abs(np.arcsin(complex(z)/Dl).real)
print("state: eps_HF, E*, D (eV), D (aJ), Z, poles, S (eV^2), nearest pole (eV)")
for s, p in states.items():
    x, R = P[s]; X[s], Z[s] = qp(x, R, eps[p] - mu)
    assert Z[s]*abs(X[s] - eps[p] + mu - sig(x, R, X[s])[0]) < 1e-7
    assert abs(Z[s] - 1/(1 + (R/(X[s] - x)**2).sum())) < 1e-6
    print(f" {s}: {eps[p]:.3f}, {X[s]+mu:.3f}, {abs(X[s]):.3f}, {abs(X[s])*aJ:.4f}, {Z[s]:.3f},"
          f" {len(x)}, {R.sum():.1f}, {abs(x - X[s]).min():.3f}")
# 3: error formula, n = 4 pairs, HOMO
xm, Rm = PM['HOMO']; n = 4; nu4 = [mp.mpf(v) for v in (1, 8, 40, 300)]
wp = lambda y: mp.fprod(y*y + v*v for v in nu4)
lam = [r/wp(a) for a, r in zip(xm, Rm)]
mom = [mp.fsum(l*(a/100)**k for a, l in zip(xm, lam)) for k in range(2*n)]
cf = mp.lu_solve(mp.matrix(n, n) + mp.matrix([[mom[i+j] for j in range(n)] for i in range(n)]),
                 mp.matrix([-mom[n+i] for i in range(n)]))
co = [mp.mpf(1)] + [cf[i] for i in range(n-1, -1, -1)]; Qp = lambda y: mp.polyval(co, y/100)
z4 = [mp.mpc(0, v) for v in nu4]; r4 = thiele(pairs(z4), pairs([msig(xm, Rm, z) for z in z4]))
for z in (mp.mpc(X['HOMO']), mp.mpc(-40, 1)):
    lhs = msig(xm, Rm, z) - r4(z)
    rhs = wp(z)/Qp(z)**2*mp.fsum(l*Qp(a)**2/(z - a) for a, l in zip(xm, lam))
    assert abs(lhs - rhs) < 1e-20*abs(rhs)
    print(f"n=4 HOMO |Sigma-r| at x = {complex(z):.3f} eV: {float(abs(lhs)):.3e} eV")
rt = 100*np.roots([float(a) for a in co])
assert abs(rt.imag).max() < 1e-6*abs(rt).max() and (abs(rt.real) < Dl).sum() <= 1
print("n=4 Pade poles x (eV):", np.round(np.sort(rt.real), 2))
# 4: harmonic measure by walk on spheres (lengths in units of Delta)
rng = np.random.default_rng(1)
for z0 in (0.3 + 0j, 3 + 0.5j):
    z = np.full(20000, z0)
    for _ in range(300):
        ds = np.where(z.real >= 1, abs(z.imag), abs(z - 1)); d = np.minimum(z.real, ds)
        z = np.where(d > 1e-7, z + d*np.exp(2j*np.pi*rng.random(z.size)), z)
    pr = np.mean(z.real < np.where(z.real >= 1, abs(z.imag), abs(z - 1)))
    assert abs(pr - omega_h(z0*Dl)) < 0.015      # about 5 sigma for 20000 walkers
    print(f"omega_h at x/Delta = {z0}: formula {omega_h(z0*Dl):.4f}, walk {pr:.4f}")
for th in (0.4, 1.0, 1.4):
    z = np.sin(th + 1j*np.linspace(0, 6, 6001))
    assert abs(np.where(z.real >= 1, abs(z.imag), abs(z - 1)).min() - (1 - np.sin(th))) < 1e-12
def three_lines(x, e, Ssum):
    th = np.arcsin(abs(x)/Dl); t0 = np.linspace(th + 0.01, np.pi/2 - 0.01, 400)
    M = Ssum/(Dl*(1 - np.sin(t0))); b = e**(1 - th/t0)*M**(th/t0); k = np.argmin(b)
    return b[k], th, t0[k], M[k]
axis = 1j*np.concatenate([[0], np.geomspace(1e-2, 1e6, 1500)])
x, R = P['HOMO']; key = np.sign(x)*(1 + np.floor(np.log(abs(x)/Dl + 1e-6)/np.log(1.4)) + 1)
parts = [gauss(x[key == k], R[key == k], 3) if (key == k).sum() > 3 else (x[key == k], R[key == k])
         for k in np.unique(key)]
xt = np.concatenate([a for a, b in parts]); Rt = np.concatenate([b for a, b in parts])
e_ax = 1.01*abs(sig(x, R, axis) - sig(xt, Rt, axis)).max()
for y in list(np.linspace(-0.9, 0.9, 10)*Dl) + [X['HOMO']]:
    dv = abs(sig(x, R, y) - sig(xt, Rt, y))[0]; bd = three_lines(y, e_ax, R.sum() + Rt.sum())[0]
    assert dv <= bd
print(f"HOMO test twin ({len(xt)} poles): axis {e_ax:.2e}, at E* {dv:.2e}, bound {bd:.2e} eV")
noise = 1e-6
print(f"data error eps = {noise:.0e} eV = {noise*C.e:.3e} J; eta = {eta} eV for deep states")
for s in ('LUMO', 'HOMO'):
    b, th, t0, M = three_lines(X[s], noise, 2*P[s][1].sum()); assert Z[s]*b < 5e-3
    print(f" {s}: omega_h {omega_h(X[s]):.3f}, theta {th:.3f}, theta0 {t0:.3f} rad,"
          f" M {M:.1f} eV, guarantee Z*bound {1e3*Z[s]*b:.4f} meV")
deep = ('F2s', 'Li1s', 'F1s')
for s in deep:
    assert abs(X[s]) > Dl
    oh = omega_h(X[s] + 1j*eta); asy = 2*eta/(np.pi*np.sqrt(X[s]**2 - Dl**2))
    assert abs(oh/asy - 1) < 0.05
    print(f" {s}: omega_h(E*+i eta) {oh:.5f}, asymptote {asy:.5f}, eps-gain (1e-6)^omega {1e-6**oh:.3f}")
# 5: twins indistinguishable within eps on the whole axis
print("twin: window H, hull C, h (eV), N, S_w (eV^2), k, k*, axis change (eV), QP shift (meV)")
for s in deep:
    x, R = P[s]; best = None
    for f in (0.1, 0.2, 0.3, 0.5):
        m = abs(x - X[s]) < f*abs(X[s]); N = m.sum()
        if N < 2: continue
        Cc = abs(x[m].max() + x[m].min())/2; h = (x[m].max() - x[m].min())/2; Sw = R[m].sum()
        for k in range(1, min(N - 1, 12) + 1):
            xg, Rg = gauss(x[m], R[m], k); ch = abs(sig(x[m], R[m], axis) - sig(xg, Rg, axis)).max()
            assert ch <= 4*Sw/(Cc - h)*(h/(2*(Cc - h)))**(2*k) + 1e-12
            if ch <= noise:
                e2 = qp(np.concatenate([x[~m], xg]), np.concatenate([R[~m], Rg]), eps[states[s]] - mu)[0]
                ks = np.log(4*Sw/((Cc - h)*noise))/(2*np.log(2*(Cc - h)/h))
                assert k <= max(1, np.ceil(ks))
                if best is None or abs(e2 - X[s]) > abs(best[-1]):
                    best = (f*abs(X[s]), Cc, h, N, Sw, k, ks, ch, e2 - X[s])
                break
    assert best is not None
    print(" %s: %.1f, %.1f, %.1f, %d, %.3f, %d, %.2f, %.1e, %.3f" % ((s,) + best[:-1] + (1e3*best[-1],)))
    print(f"   pole density N/2h = {best[3]/(2*best[2]):.2f} per eV = {best[3]/(2*best[2]*aJ):.2f} per aJ")
# measured Pade errors, arithmetic in 50 digits so rounding is negligible; n, the sampling grid and the data error matter
nus = np.geomspace(0.5, 3000, 16); zs = [mp.mpc(0, v) for v in nus]
print(f"16 pairs, hbar*omega 0.5..3000 eV = {0.5*C.e/C.hbar:.3e}..{3000*C.e/C.hbar:.3e} rad/s")
print("Pade |Z dSigma(E*)| in meV: exact data, eps=1e-10 eV, eps=1e-6 eV (median of 7 noise draws)")
res = {}
for s in states:
    xm, Rm = PM[s]; u = [msig(xm, Rm, z) for z in zs]; y = mp.mpf(X[s]); ex = msig(xm, Rm, y); row = []
    for e in (0, 1e-10, noise):
        er = []
        for _ in range(7 if e else 1):
            un = [a + e*mp.expjpi(2*float(rng.random())) for a in u]
            er.append(Z[s]*abs(float(mp.re(thiele(pairs(zs), pairs(un))(y)) - ex)))
        row.append(np.median(er))
    res[s] = row
    print(f" {s}: {1e3*row[0]:.3e}, {1e3*row[1]:.3e}, {1e3*row[2]:.3e}")
front = max(res['HOMO'][2], res['LUMO'][2])
assert max(max(res['HOMO']), max(res['LUMO'])) < 1e-3
assert res['F1s'][2] > 1e-2 and res['F1s'][2] > 100*front
assert min(res[s][2] for s in deep) > 10*front
print(f"1 meV = {1e-3*C.e:.3e} J; F1s/frontier error ratio at eps=1e-6 eV: {res['F1s'][2]/front:.2e}")
print("ALL CHECKS PASSED")
```

Printed output:

```
bond 1.564e-10 m; e^2/(4 pi eps0 a0) = 27.21139 eV; 1 eV = 0.160218 aJ
HF gap 12.569 eV; mu -6.352 eV; hbar*Omega_1 12.592 eV; RPA modes 132
Delta = 18.876 eV = 3.0243 aJ; pole sum vs quadrature 1.0e-10 eV
state: eps_HF, E*, D (eV), D (aJ), Z, poles, S (eV^2), nearest pole (eV)
 LUMO: -0.068, -0.107, 6.246, 1.0007, 0.998, 649, 3.0, 13.297
 HOMO: -12.637, -10.748, 4.396, 0.7043, 0.927, 723, 559.1, 15.147
 F2s: -37.354, -32.882, 26.530, 4.2506, 0.687, 650, 666.2, 0.684
 Li1s: -66.528, -65.815, 59.463, 9.5270, 0.571, 648, 53.4, 0.085
 F1s: -710.581, -695.962, 689.610, 110.4877, 0.859, 650, 1855.1, 27.861
n=4 HOMO |Sigma-r| at x = -4.396+0.000j eV: 2.686e-04 eV
n=4 HOMO |Sigma-r| at x = -40.000+1.000j eV: 1.463e+00 eV
n=4 Pade poles x (eV): [-102.22  -27.8    31.43  167.25]
omega_h at x/Delta = (0.3+0j): formula 0.8060, walk 0.8034
omega_h at x/Delta = (3+0.5j): formula 0.1112, walk 0.1123
HOMO test twin (67 poles): axis 8.43e-08, at E* 4.96e-09, bound 5.09e-06 eV
data error eps = 1e-06 eV = 1.602e-25 J; eta = 1.0 eV for deep states
 LUMO: omega_h 0.785, theta 0.337, theta0 1.406 rad, M 23.6 eV, guarantee Z*bound 0.0586 meV
 HOMO: omega_h 0.850, theta 0.235, theta0 1.445 rad, M 7541.7 eV, guarantee Z*bound 0.0375 meV
 F2s: omega_h(E*+i eta) 0.03407, asymptote 0.03415, eps-gain (1e-6)^omega 0.625
 Li1s: omega_h(E*+i eta) 0.01129, asymptote 0.01129, eps-gain (1e-6)^omega 0.856
 F1s: omega_h(E*+i eta) 0.00092, asymptote 0.00092, eps-gain (1e-6)^omega 0.987
twin: window H, hull C, h (eV), N, S_w (eV^2), k, k*, axis change (eV), QP shift (meV)
 F2s: 5.3, 26.6, 5.2, 10, 1.138, 3, 2.92, 6.2e-08, 242.558
   pole density N/2h = 0.96 per eV = 5.98 per aJ
 Li1s: 29.7, 60.3, 28.5, 45, 2.544, 4, 7.88, 9.5e-08, -86.310
   pole density N/2h = 0.79 per eV = 4.93 per aJ
 F1s: 206.9, 800.4, 83.0, 58, 1399.485, 3, 2.78, 9.0e-10, -7.654
   pole density N/2h = 0.35 per eV = 2.18 per aJ
16 pairs, hbar*omega 0.5..3000 eV = 7.596e+14..4.558e+18 rad/s
Pade |Z dSigma(E*)| in meV: exact data, eps=1e-10 eV, eps=1e-6 eV (median of 7 noise draws)
 LUMO: 8.149e-11, 3.267e-05, 1.265e-02
 HOMO: 2.925e-08, 1.048e-05, 2.915e-02
 F2s: 7.988e+02, 2.627e+01, 6.502e+02
 Li1s: 3.773e+01, 2.705e+01, 1.604e+01
 F1s: 1.481e+03, 1.039e+03, 9.814e+02
1 meV = 1.602e-22 J; F1s/frontier error ratio at eps=1e-6 eV: 3.37e+04
ALL CHECKS PASSED
```
